# Ideal non-punch-through on-resistance of a 1200 V 4H-SiC drift layer: a program that tests the result

```python
"""
Result under test: the specific on-resistance of an ideal non-punch-through
drift layer is R = 4 V^2 / (eps mu Ec^3).

V   blocking voltage (V)            Ec  critical field (V/cm)
eps permittivity (F/cm)             mu  electron mobility (cm^2/(V s))
N   donor density (cm^-3)           W   drift-layer thickness (cm)
R   resistance times area (ohm cm^2)

Independent road: Poisson's equation with mobile electrons is integrated
from the neutral bulk to the junction, without a sharp depletion edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

q = const.e
eps_r = 9.7
eps = eps_r * const.epsilon_0 / 100.0      # F/m to F/cm
mu = 900.0
V_block = 1200.0
E_crit = 2.5e6
temperature = 300.0
V_thermal = const.k * temperature / q


def formula_layer(V, Ec):
    """Thickness, doping and resistance from the derived formulas."""
    return 2 * V / Ec, eps * Ec**2 / (2 * q * V), 4 * V**2 / (eps * mu * Ec**3)


def integrate_junction(N, Ec):
    """Voltage and depletion thickness when the peak field equals Ec.

    Scaled potential u = -psi/V_thermal, length in Debye lengths:
    u'' = 1 - exp(-u), with u -> 0 in the neutral bulk.
    """
    debye = np.sqrt(eps * V_thermal / (q * N))
    field_end = Ec * debye / V_thermal

    def rhs(x, y):
        return [y[1], -np.expm1(-y[0])]

    def half_density(x, y):
        return y[0] - np.log(2.0)

    def critical(x, y):
        return y[1] - field_end

    critical.terminal = True
    start = 1e-6
    sol = solve_ivp(rhs, (0.0, 5000.0), [start, start], method="DOP853",
                    events=[half_density, critical], rtol=1e-9, atol=1e-11)
    assert sol.status == 1, "critical field was not reached"
    x_edge = sol.t_events[0][0]
    x_end = sol.t_events[1][0]
    voltage = sol.y_events[1][0][0] * V_thermal
    return voltage, (x_end - x_edge) * debye


def numerical_layer(V, Ec):
    """Find the doping that blocks V, then thickness and resistance."""
    log_N = brentq(lambda s: integrate_junction(np.exp(s), Ec)[0] - V,
                   np.log(1e15), np.log(1e17), xtol=1e-9)
    N = np.exp(log_N)
    W = integrate_junction(N, Ec)[1]
    return W, N, W / (q * mu * N)


W, N, R = formula_layer(V_block, E_crit)
W_num, N_num, R_num = numerical_layer(V_block, E_crit)

# The electron tail blurs the edge over a Debye length, about 0.3 % of W.
debye_length = np.sqrt(eps * V_thermal / (q * N))
assert abs(W_num / W - 1) < 5e-3
assert abs(N_num / N - 1) < 1e-3
assert abs(R_num / R - 1) < 5e-3
assert abs(R * 1e3 - 0.48) < 0.005

# Scaling with voltage and critical field, from the numerical junction.
ratio_V = numerical_layer(2 * V_block, E_crit)[2] / R_num
ratio_E = numerical_layer(V_block, 0.9 * E_crit)[2] / R_num
assert abs(ratio_V / 4 - 1) < 5e-3
assert abs(ratio_E * 0.9**3 - 1) < 5e-3


# Punch-through layer: the thickness follows from the field area at given N.
def punch_through(N_pt):
    slope = q * N_pt / eps
    width = (E_crit - np.sqrt(E_crit**2 - 2 * slope * V_block)) / slope
    return width, width / (q * mu * N_pt)


best = minimize_scalar(lambda f: punch_through(f * N)[1] / R,
                       bounds=(0.05, 0.99999), method="bounded",
                       options={"xatol": 1e-9})
N_pt = best.x * N
W_pt, R_pt = punch_through(N_pt)
E_far = E_crit - q * N_pt * W_pt / eps
assert abs(R_pt / R - 27 / 32) < 1e-6
assert abs(W_pt / W - 3 / 4) < 1e-4
assert abs(N_pt / N - 8 / 9) < 1e-4
assert abs(E_far / E_crit - 1 / 3) < 1e-3

J_on = 200.0
drop = J_on * R
field_on = drop / W
assert field_on < 1e-3 * E_crit

print("INPUTS")
print(f"blocking voltage                  {V_block:.0f} V")
print(f"relative permittivity             {eps_r:.1f}")
print(f"mobility                          {mu:.0f} cm^2/(V s)")
print(f"critical field                    {E_crit/1e6:.2f} MV/cm")
print(f"elementary charge                 {q:.4e} C")
print(f"permittivity                      {eps:.4e} F/cm")
print("NON-PUNCH-THROUGH LAYER, FORMULAS")
print(f"thickness                         {W*1e4:.3f} micrometre")
print(f"doping                            {N:.4e} cm^-3")
print(f"numerator 4 V^2                   {4*V_block**2:.4e} V^2")
print(f"denominator eps mu Ec^3           {eps*mu*E_crit**3:.4e} V^2/(ohm cm^2)")
print(f"specific on-resistance            {R*1e3:.4f} milliohm cm^2")
print(f"same, converted                   {R*1e-4:.4e} ohm m^2")
print("NUMERICAL JUNCTION WITH MOBILE ELECTRONS")
print(f"temperature                       {temperature:.0f} K")
print(f"Debye length                      {debye_length*1e4:.4f} micrometre")
print(f"thickness                         {W_num*1e4:.3f} micrometre")
print(f"doping                            {N_num:.4e} cm^-3")
print(f"specific on-resistance            {R_num*1e3:.4f} milliohm cm^2")
print(f"R ratio, voltage doubled          {ratio_V:.4f}")
print(f"R ratio, critical field x 0.9     {ratio_E:.4f}")
print(f"formula value 1/0.9^3             {1/0.9**3:.4f}")
print("BEST PUNCH-THROUGH LAYER, SAME ASSUMPTIONS")
print(f"thickness                         {W_pt*1e4:.3f} micrometre")
print(f"doping                            {N_pt:.4e} cm^-3")
print(f"far-end field / critical field    {E_far/E_crit:.4f}")
print(f"specific on-resistance            {R_pt*1e3:.4f} milliohm cm^2")
print(f"ratio to non-punch-through        {R_pt/R:.5f}")
print("ON STATE")
print(f"chosen current density            {J_on:.0f} A/cm^2")
print(f"voltage drop                      {drop*1e3:.1f} mV")
print(f"field in the drift layer          {field_on:.1f} V/cm")
print("finished without a failed check")
```

It prints:

```
INPUTS
blocking voltage                  1200 V
relative permittivity             9.7
mobility                          900 cm^2/(V s)
critical field                    2.50 MV/cm
elementary charge                 1.6022e-19 C
permittivity                      8.5886e-13 F/cm
NON-PUNCH-THROUGH LAYER, FORMULAS
thickness                         9.600 micrometre
doping                            1.3960e+16 cm^-3
numerator 4 V^2                   5.7600e+06 V^2
denominator eps mu Ec^3           1.2078e+10 V^2/(ohm cm^2)
specific on-resistance            0.4769 milliohm cm^2
same, converted                   4.7691e-08 ohm m^2
NUMERICAL JUNCTION WITH MOBILE ELECTRONS
temperature                       300 K
Debye length                      0.0315 micrometre
thickness                         9.595 micrometre
doping                            1.3960e+16 cm^-3
specific on-resistance            0.4766 milliohm cm^2
R ratio, voltage doubled          4.0007
R ratio, critical field x 0.9     1.3717
formula value 1/0.9^3             1.3717
BEST PUNCH-THROUGH LAYER, SAME ASSUMPTIONS
thickness                         7.200 micrometre
doping                            1.2409e+16 cm^-3
far-end field / critical field    0.3333
specific on-resistance            0.4024 milliohm cm^2
ratio to non-punch-through        0.84375
ON STATE
chosen current density            200 A/cm^2
voltage drop                      95.4 mV
field in the drift layer          99.4 V/cm
finished without a failed check
```
